\section*{Constant Thickness Ratio of Two Silicides Growing Together by Diffusion, part 2}

A metal-rich end member (phase 0) and silicon, both thick enough never to be used up, form two flat silicide layers: phase 1 next to the end member, phase 2 next to the silicon. Each silicide consumes the other as it grows. We seek the constant ratio $r=x_2/x_1$ of their thicknesses.

Phase $i$ has $s_i$ Si atoms, volume $\Omega_i$ and formation free energy $g_i$, all per metal atom, and $N_i=x_i/\Omega_i$ metal atoms per area. The silicon potential $\mu$ is zero in pure silicon. At the inner interfaces it is
\begin{equation}
\mu_{01}=\frac{g_1-g_0}{s_1-s_0},\qquad
\mu_{12}=\frac{g_2-g_1}{s_2-s_1},
\label{eq:mu}
\end{equation}
so the drops across the silicides are $\Delta\mu_1=\mu_{12}-\mu_{01}$ and $\Delta\mu_2=-\mu_{12}$.

The silicon flux $J$ relative to the metal atoms, positive towards the end member, is $J_i=K_i/x_i$ in silicide $i$. Here $K_i=s_iD_i\Delta\mu_i/(\Omega_ik_{\rm B}T)$, and $D_i=D_{\rm Si}+s_iD_{\rm M}$ combines the diffusivities of both elements. With $\kappa=K_2/K_1$, $\omega=\Omega_2/\Omega_1$, $q=(s_2-s_0)/(s_1-s_0)$ and $\Delta=s_2-s_1$, atom balances at the interfaces gave
\begin{align}
\frac{dx_1}{dt}&=\frac{\Omega_1}{\Delta}\left(q\frac{K_1}{x_1}-\frac{K_2}{x_2}\right),
\label{eq:x1}\\
\frac{dx_2}{dt}&=\frac{\Omega_2}{\Delta}\left(\frac{K_2}{x_2}-\frac{K_1}{x_1}\right).
\label{eq:x2}
\end{align}
The ratio tends to the positive root $r$ of the quadratic in
\begin{equation}
qr^2+(\omega-\kappa)r-\omega\kappa=0,\qquad
k_1=\frac{x_1^2}{t}=\frac{2\Omega_1K_1}{\Delta}\left(q-\frac\kappa r\right),
\label{eq:recall}
\end{equation}
with $\kappa/q<r<\kappa$. Without consumption it would be $r_0=\sqrt{\omega\kappa/q}$. Small deviations from the root, here written $r_*$, decay as $t^{-\lambda}$:
\begin{equation}
\lambda=\frac{f'(r_*)}{2(qr_*-\kappa)}
=\frac{2qr_*+\omega-\kappa}{2(qr_*-\kappa)}
=1+\frac{\omega+\kappa}{2(qr_*-\kappa)} ,
\label{eq:lambda}
\end{equation}
where $f(r)$ is the left side of the quadratic.

A second derivation counts metal atoms per area, $n$, from the silicon surface towards the end member. The Si content per metal atom is $s(n,t)=S(n/\sqrt t)$, with no silicide at $t=0$. Silicon conservation,
\begin{equation}
\frac{\partial s}{\partial t}=-\frac{\partial J}{\partial n},
\label{eq:cons}
\end{equation}
then gives
\begin{equation}
J(n)=-\frac1{2t}\int_{n'>n}n'\,dS .
\label{eq:moment}
\end{equation}

\subsection{The ratio from two steps}

For narrow homogeneity ranges the profile is a staircase. At $n=N_2$ it falls from $s_2$ to $s_1$, and at $n=N_1+N_2$ from $s_1$ to $s_0$. A fall means $dS<0$, which cancels the minus sign in \eqref{eq:moment}. Seen from phase 1, one step lies beyond; seen from phase 2, both do:
\begin{align}
J_1&=\frac{(N_1+N_2)(s_1-s_0)}{2t},
\label{eq:J1m}\\
J_2&=\frac{(N_1+N_2)(s_1-s_0)+N_2(s_2-s_1)}{2t}.
\end{align}
Divide the second by the first. On the left, $J_2/J_1=(K_2/x_2)(x_1/K_1)=\kappa/r$. On the right, use $N_2/N_1=r/\omega$, hence $N_2/(N_1+N_2)=r/(r+\omega)$, together with $(s_2-s_1)/(s_1-s_0)=q-1$:
\begin{equation}
\frac\kappa r=1+(q-1)\frac r{r+\omega}=\frac{qr+\omega}{r+\omega}.
\label{eq:average}
\end{equation}
Multiplication by $r(r+\omega)$ gives $\kappa r+\kappa\omega=qr^2+\omega r$, which is the quadratic in \eqref{eq:recall}.

The right side of \eqref{eq:average} is an average of $q$ and 1 with weights $r$ and $\omega$. It lies between 1 and $q$, which again gives $\kappa/q<r<\kappa$. If $\kappa\gg\omega$ at fixed $q$, then $r\gg\omega$, the average tends to $q$, and $r\to\kappa/q$: silicide 1 barely outgrows its consumption. If $\kappa\ll\omega$ at fixed $q$, the average tends to 1 and $r\to\kappa$: now silicide 2 barely grows.

The growth constant follows from \eqref{eq:J1m} with $J_1=K_1/x_1$ and $N_1+N_2=(x_1/\Omega_1)(1+r/\omega)$:
\begin{equation}
\frac{x_1^2}t=\frac{2\Omega_1K_1}{s_1-s_0}\,\frac\omega{r+\omega}.
\end{equation}
To compare it with \eqref{eq:recall}, subtract \eqref{eq:average} from $q$:
\begin{equation}
q-\frac\kappa r=\frac{qr+q\omega-qr-\omega}{r+\omega}=\frac{(q-1)\omega}{r+\omega}.
\end{equation}
Since $\Delta=(q-1)(s_1-s_0)$, the two constants are the same.

\subsection{What each derivation assumes}

Both derivations take flat layers, local equilibrium, constant $K_i$, no flux inside the end members and no third silicide. Their agreement does not test these shared assumptions.

The first derivation also assumes that the flux is uniform inside each layer at every moment. In return it accepts any initial thicknesses and shows that the ratio is approached. The second assumes the dependence on $n/\sqrt t$. It says nothing about layers that were present at the start, and it fails as soon as a length enters, such as an interface barrier or the thickness of a metal film that has been used up. It does not need a uniform flux, because \eqref{eq:moment} holds for a finite range of compositions too. If silicide 1 exists over a range $w_1$, the integral can change within the layer by at most $(N_1+N_2)w_1$. Relative to \eqref{eq:J1m}, the flux then varies by at most about $w_1/(s_1-s_0)$.

\subsection{Worked example: two vanadium silicides}

Take V$_3$Si as end member, V$_5$Si$_3$ as phase 1 and VSi$_2$ as phase 2, at 1273~K, where $k_{\rm B}T=0.1097$~eV. Then $s_0=1/3$, $s_1=3/5$, $s_2=2$, so that $\Delta=1.4$ and $q=(5/3)/(4/15)=6.25$. Rough typical values are $\Omega_1=0.021$ and $\Omega_2=0.038$~nm$^3$, and formation energies of $-0.60$, $-0.95$ and $-1.30$~eV per V atom, used in place of free energies. The diffusivities $D_1=2\times10^{-13}$ and $D_2=2\times10^{-11}$~cm$^2$/s are round choices, not measurements; they equal 20 and 2000~nm$^2$/s. Each stands for an average over the drop of $\mu$ across its layer. In V$_5$Si$_3$ this drop, found below, is nearly ten times $k_{\rm B}T$, so the local diffusivity may vary strongly there, and a value measured at one composition need not equal the average.

The silicon potentials at the two inner interfaces are
\begin{equation}
\mu_{01}=\frac{-0.35}{0.2667}=-1.3125~\text{eV},\qquad
\mu_{12}=\frac{-0.35}{1.4}=-0.25~\text{eV},
\end{equation}
so the drops are $\Delta\mu_1=1.0625$ and $\Delta\mu_2=0.25$~eV. The flux constants, in nm$^{-1}$s$^{-1}$, are
\begin{align}
K_1&=\frac{0.6\times20\times1.0625}{0.021\times0.1097}=5.53\times10^3,\\
K_2&=\frac{2\times2000\times0.25}{0.038\times0.1097}=2.40\times10^5 .
\end{align}
Thus $\kappa=43.34$ and $\omega=1.810$, and
\begin{equation}
r=\frac{41.53+\sqrt{41.53^2+4(6.25)(1.810)(43.34)}}{12.5}=8.18 .
\end{equation}
Without consumption the ratio would be $r_0=\sqrt{1.810\times43.34/6.25}=3.54$, smaller by a factor of 2.3.

With $\kappa/r=5.299$, the growth constant of V$_5$Si$_3$ is
\begin{equation}
k_1=\frac{2(0.021)(5534.6)}{1.4}(6.25-5.299)=158~\text{nm}^2/\text{s},
\end{equation}
and $k_2=r^2k_1=1.06\times10^4$~nm$^2$/s, or $1.06\times10^{-10}$~cm$^2$/s. After one hour $x_1=754$~nm and $x_2=6167$~nm, or 0.75 and 6.2~$\mu$m. With volumes of 0.018~nm$^3$ per V atom in V$_3$Si and 0.020~nm$^3$ per atom in silicon, this uses up about 3.6~$\mu$m of V$_3$Si and 5.6~$\mu$m of silicon, which must be available.

By the rate equation for $x_1$, VSi$_2$ consumes the fraction $\kappa/(qr)=85\%$ of the gross growth of V$_5$Si$_3$. In the opposite direction the fraction is $r/\kappa=19\%$. The thin layer is the small remainder of two large rates, which is why the estimate without consumption fails so badly here.

Two numerical checks used these parameters. The conservation law \eqref{eq:cons} was solved on a grid of metal atoms, starting from V$_3$Si against silicon, with homogeneity ranges of 0.03 Si per V in VSi$_2$ and about 0.001 in V$_5$Si$_3$. Only the silicon surface was prescribed; the other interfaces formed by themselves. Averaged over the second half of the run, which ended with about 55 cells of VSi$_2$, the ratio was 8.185. The allowance for cell size and finite ranges was 6\%, so the closer agreement is no measure of accuracy. In the second check an initial deviation of 0.1\% from the constant ratio was followed while the time rose tenfold. It decayed with the exponent 3.900; formula \eqref{eq:lambda} gives 3.902.

\subsection{Sensitivity to the parameters}

Differentiate the quadratic with respect to $\kappa$ at fixed $q$ and $\omega$: $(2qr+\omega-\kappa)\,dr=(r+\omega)\,d\kappa$. The quadratic itself gives $qr+\omega-\kappa=\omega\kappa/r$ and $\kappa(r+\omega)=qr^2+\omega r$. Therefore
\begin{equation}
\frac{d\ln r}{d\ln\kappa}=\frac{\kappa(r+\omega)}{qr^2+\omega\kappa}
=\frac{qr^2+\omega r}{qr^2+\omega\kappa},
\end{equation}
which is positive and, since $r<\kappa$, less than one. In the example it is 0.87, so relative errors in $\kappa$ pass almost fully into the ratio.

Of the changes tried here, a factor of 3 in the diffusivities matters most. With everything else fixed, dividing $D_2/D_1$ by 3 gives $r=3.3$, and multiplying it by 3 gives 22. A change of the V$_5$Si$_3$ energy by $-0.05$ or $+0.05$~eV per V atom gives 6.1 or 11.3: a more stable V$_5$Si$_3$ has a larger drop of $\mu$ across itself and leaves a smaller one across VSi$_2$. Heating by 10~K, if the activation energy of $D_2$ exceeds that of $D_1$ by 0.5~eV, gives 8.4. A pressure $P$ adds $P\Omega_i$ to each $g_i$. At 0.1~GPa this raises $\mu_{12}$ by $0.0076$~eV, and that shift alone would give 7.9. A uniform pressure also raises $\mu$ in silicon by 0.0125~eV and $\mu_{01}$ by 0.007~eV. The drop across VSi$_2$ then widens by about 0.005~eV, the drop across V$_5$Si$_3$ hardly changes, and the ratio rises to about 8.3 instead. For a V$_5$Si$_3$ range of 0.01 Si per V, the flux variation estimated above is at most about 4\%. Diffusivities that change with time by a common factor, as grain growth might cause, merely rescale the time and leave the ratio alone.

\subsection{Interface barriers and real contacts}

If the interface reactions are slow, they act in series with diffusion. A simple description is $J_i=K_i/(x_i+l_i)$, where the barrier length $l_i$ is the thickness of silicide that would offer the same resistance. The flux through a vanishing layer is then finite. At $x_1\to0$ silicide 1 grows only if $qK_1/l_1>K_2/(x_2+l_2)$, that is,
\begin{equation}
x_2>\frac{\kappa l_1}q-l_2 .
\label{eq:critical}
\end{equation}
For chosen barrier lengths of 20~nm in both silicides, the threshold is $6.935\times20-20\approx119$~nm. Below it a very thin V$_5$Si$_3$ layer is consumed faster than it forms, and VSi$_2$ grows alone until it reaches the threshold. The number is only a rough guide, because it keeps the drop of 0.25~eV across VSi$_2$. Where VSi$_2$ lies directly on V$_3$Si, the drop is $0.70/(5/3)=0.42$~eV, and this value in $K_2$ would move the threshold to about 213~nm. Far above the threshold the barriers matter little: with the drop of 0.25~eV kept, a start with 1~nm of V$_5$Si$_3$ and 200~nm of VSi$_2$ gives the ratio 8.4 after one hour. The ratio lies above 8.18 because a barrier weakens the flux through the thinner layer by the larger fraction, which raises the effective $\kappa$.

The micrometre layers of the example belong to thick diffusion couples. Silicide contacts in devices are typically a few to some tens of nanometres thick, and thin metal films on silicon often form one silicide at a time. Relation \eqref{eq:critical} offers a possible reason within this model, but the barrier lengths used here were chosen, not measured. For such a film the change is not a small correction: if the film starts without V$_5$Si$_3$, that layer stays absent below the threshold, and a ratio of about 8 has no meaning. A thicker V$_5$Si$_3$ layer that is already present shrinks at first but may survive until VSi$_2$ has passed the threshold; with the numbers chosen here this needs about 39~nm of V$_5$Si$_3$ if VSi$_2$ starts from zero thickness, and about 15~nm if it starts at 50~nm. A contact made from pure vanadium differs further, since V$_3$Si could then grow as a third layer. The example also takes V$_6$Si$_5$, a silicide known at higher temperatures, as absent. It further assumes that V$_3$Si starts at the silicon-rich limit of its composition range, taken as $1/3$ Si per V. If it started at 0.25 Si per V (20~at.\% Si, a wide allowance that may lie outside the range of V$_3$Si at this temperature; 24~at.\% would give only 8.6 to 8.8), it would absorb silicon, and the ratio would rise to about 10 or 11 for interdiffusion coefficients in V$_3$Si between 0.2 and 2000~nm$^2$/s. If the true diffusivity ratio lies within a factor of 3 of the chosen one and all other inputs are right, the VSi$_2$ layer is about three to some twenty times as thick as V$_5$Si$_3$. An additional error of 0.05~eV per V atom in the V$_5$Si$_3$ energy widens this range to about 2.5 to 32, and errors of that size in all three formation energies widen it to about 2 to 48. The example therefore illustrates the mechanism and does not predict the ratio in a real couple. The numerical output lists most of the values behind these estimates.

\section*{Computed values}
\begin{verbatim}
Temperature: 1273 K; kT: 0.1097 eV
Si per V in V3Si, V5Si3, VSi2: 0.3333, 0.6000, 2.0000
Volume per V in V5Si3, VSi2: 0.021, 0.038 nm^3
Volume per V in V3Si, per Si in Si: 0.018, 0.020 nm^3
Formation energy per V, same order: -0.60, -0.95, -1.30 eV
Diffusivity D1, D2: 2.0e-13, 2.0e-11 cm^2/s
Si potential at V3Si/V5Si3: -1.3125 eV
Si potential at V5Si3/VSi2: -0.2500 eV
Potential drop in V5Si3, VSi2: 1.0625, 0.2500 eV
Flux constant K1, K2: 5.5346e+03, 2.3989e+05 1/(nm s)
q: 6.2500; omega: 1.8095; kappa: 43.344 (no unit)
Bounds kappa/q, kappa on ratio: 6.935, 43.344
Thickness ratio VSi2/V5Si3: 8.180
Ratio without mutual consumption: 3.542
Ratio with / without consumption: 2.309
Ratio from conserved Si field: 8.185
Field growth constant / formula, VSi2: 1.003
Parabolic constant k1, k2: 157.91, 10565.1 nm^2/s
k2 converted: 1.057e-10 cm^2/s
Growth time: 3600 s
Thickness of V5Si3, VSi2: 754.0, 6167.2 nm
Thickness converted: 0.754, 6.167 um
Gross V5Si3 growth consumed by VSi2: 84.8 %
Gross VSi2 growth consumed by V5Si3: 18.9 %
V3Si, Si thickness used: 3568, 5601 nm
Decay exponent, formula and integration: 3.902, 3.900
Barrier length chosen for each phase: 20 nm
VSi2 thickness before V5Si3 can grow: 118.7 nm
Ratio after growth time with barriers: 8.375
Stress 0.1 GPa: shared potential shift 0.0076 eV, ratio 7.914
V5Si3 energy -/+ 0.05 eV per V: ratio 6.084, 11.344
D2/D1 divided / multiplied by 3: ratio 3.293, 22.210
10 K hotter, activation energies 0.5 eV apart: ratio 8.437
V5Si3 range 0.01 Si per V / composition step: 3.75 %
\end{verbatim}
